# Proper and improper piezoelectric response: removing the lattice-vector contribution

**Q:** I can compute the polarization of an insulating crystal, strain the cell slightly, compute it again and divide the difference by the strain. Why is that not the piezoelectric coefficient?

**A:** It is a derivative you can compute, but it need not give the charge that a piezoelectric measurement delivers. Let a homogeneous deformation move a material point by

$$dr_i=\sum_j\eta_{ij}r_j .$$

I do not assume that $\eta$ is symmetric, so rotations are included. Your quantity is the improper tensor

$$c_{ijk}=\frac{\partial P_i}{\partial\eta_{jk}}\bigg|_{\eta=0}.$$

Throughout, the macroscopic electric field is zero and the crystal stays insulating. Suppose now that you merely rotate a polar crystal. The vector $\mathbf P$ turns with it, so $c_{ijk}$ has nonzero entries, although nothing has happened inside the crystal.

**Q:** Then subtract the part due to the lattice vectors. But "due to the lattice vectors" is vague. If I stretch a cell, what is supposed to remain the same?

**A:** That choice is the heart of the matter. Keeping $\mathbf P$ fixed would fail for the rotation, and keeping the Cartesian dipole of a cell fixed would fail for it too. Expand the polarization in the lattice vectors $\mathbf a_\alpha$ instead, with $\Omega=\mathbf a_1\cdot(\mathbf a_2\times\mathbf a_3)>0$:

$$\mathbf P=\frac1\Omega\sum_\alpha p_\alpha\mathbf a_\alpha .\tag{1}$$

Take the scalar product with $\mathbf a_2\times\mathbf a_3$. The terms with $\mathbf a_2$ and $\mathbf a_3$ vanish and the first gives $\Omega$, so

$$p_1=\mathbf P\cdot(\mathbf a_2\times\mathbf a_3),$$

and cyclically for the others. Thus $p_\alpha$ is a charge: the polarization charge on one face of the unit cell. It has no Cartesian direction and no area in it. The lattice-vector contribution is the change of $\mathbf P$ at fixed $p_\alpha$.

**Q:** Can $p_\alpha$ be computed without knowing $\mathbf P$ first?

**A:** Yes. Let core $m$ have charge $Z_me$ and fractional position $s_{m\alpha}$, with $e>0$. For one doubly occupied band, to which I keep for simplicity,

$$p_\alpha=e\Big(\sum_m Z_ms_{m\alpha}-2w_\alpha\Big),\qquad w_\alpha=\frac1{2\pi}\big\langle i\langle u|\partial_{\kappa_\alpha}u\rangle\big\rangle .\tag{2}$$

Here $u$ is the cell-periodic state, $\kappa_\alpha=\mathbf k\cdot\mathbf a_\alpha/2\pi$ runs from 0 to 1, and the outer brackets average over the Brillouin zone. The number $w_\alpha$ is the fractional electron centre given by the Berry phase. Assigning a core or an electron of one spin to a neighbouring cell changes $p_\alpha$ by a whole multiple of $e$, so $p_\alpha$ is defined modulo $e$. A derivative requires that one follow a single continuous branch.

**Q:** Now show me the separation, with every sign.

**A:** The lattice vectors follow the deformation, $da_{\alpha i}=\sum_j\eta_{ij}a_{\alpha j}$. Differentiating with respect to the element $\eta_{jk}$ selects $i=j$ and leaves component $k$:

$$\frac{\partial a_{\alpha i}}{\partial\eta_{jk}}=\delta_{ij}a_{\alpha k}.$$

The volume becomes $\Omega\det(1+\eta)=\Omega(1+\sum_j\eta_{jj}+\dots)$, hence

$$\frac{\partial\Omega}{\partial\eta_{jk}}=\Omega\,\delta_{jk},\qquad \frac{\partial\Omega^{-1}}{\partial\eta_{jk}}=-\frac{\delta_{jk}}{\Omega}.$$

The product rule applied to (1) has three terms:

$$c_{ijk}=-\frac{\delta_{jk}}\Omega\sum_\alpha p_\alpha a_{\alpha i}+\frac{\delta_{ij}}\Omega\sum_\alpha p_\alpha a_{\alpha k}+\frac1\Omega\sum_\alpha a_{\alpha i}\frac{\partial p_\alpha}{\partial\eta_{jk}} .$$

By (1), the first two sums over $\Omega$ are $P_i$ and $P_k$. Call the third term the proper tensor,

$$\tilde c_{ijk}=\frac1\Omega\sum_\alpha a_{\alpha i}\frac{\partial p_\alpha}{\partial\eta_{jk}} .\tag{3}$$

Then

$$c_{ijk}=\tilde c_{ijk}+\delta_{ij}P_k-\delta_{jk}P_i,\qquad
\tilde c_{ijk}=c_{ijk}+\delta_{jk}P_i-\delta_{ij}P_k .\tag{4}$$

The term $\delta_{ij}P_k$ comes from turning and stretching the vectors, and $-\delta_{jk}P_i$ from diluting the dipole in a larger volume.

**Q:** You said a pure rotation should give nothing. Does (3) know that?

**A:** Rotate the whole crystal, at zero field. Fractional coordinates and bond lengths are unchanged, and the Hamiltonian is the old one seen from another direction. So $p_\alpha$ is unchanged. For an infinitesimal rotation $\eta_{jk}=\omega_{jk}=-\omega_{kj}$ this says $\sum_{jk}\tilde c_{ijk}\omega_{jk}=0$ for every antisymmetric $\omega$, which is equivalent to

$$\tilde c_{ijk}=\tilde c_{ikj}.$$

The geometric terms then carry the whole change:

$$dP_i=\sum_{jk}(\delta_{ij}P_k-\delta_{jk}P_i)\omega_{jk}=\sum_k\omega_{ik}P_k ,$$

because $\sum_j\omega_{jj}=0$. This is the rotation of the vector $\mathbf P$. The improper tensor lacks the symmetry. Subtracting (4) with $j$ and $k$ exchanged gives

$$c_{ijk}-c_{ikj}=\delta_{ij}P_k-\delta_{ik}P_j .$$

**Q:** I am still uneasy. $\mathbf P$ is known only up to a quantum, and you have put $\mathbf P$ itself into the correction.

**A:** The ambiguity is in $c_{ijk}$ already, and the correction takes it out. Replace $p_\alpha$ by $p_\alpha+en_\alpha$ with fixed integers. Then $\mathbf P$ changes by $e\mathbf R/\Omega$, where $\mathbf R=\sum_\alpha n_\alpha\mathbf a_\alpha$. The derivatives in (3) do not change, so by (4)

$$\Delta c_{ijk}=\frac e\Omega(\delta_{ij}R_k-\delta_{jk}R_i),\qquad \Delta\tilde c_{ijk}=0 .$$

The argument uses only that the added numbers do not depend on strain. They may also be fractions, such as a constant subtracted to make a centrosymmetric reference have zero polarization. What you may not do is take $c_{ijk}$ from one choice and $\mathbf P$ in (4) from another.

**Q:** Being independent of a convention does not make it measurable. Why should an ammeter report $\tilde c$?

**A:** Put short-circuited electrodes on two faces, and let each electrode move with the material beneath it. An electrode covering $N$ cell faces spanned by $\mathbf a_1,\mathbf a_2$ still covers $N$ such faces after the strain. The polarization charge beneath it is $Np_3$. At zero field the electrode carries the compensating charge, so the charge flowing through the wire has magnitude $N|dp_3|$. An integer charge per cell face, bound to the surface, is carried along with it and drops out of the change.

For a finite deformation $\mathbf a_\alpha=F\mathbf a_\alpha^0$ and $\Omega=\Omega_0\det F$. Inserting these into (1) gives

$$\det(F)\,F^{-1}\mathbf P=\frac1{\Omega_0}\sum_\alpha p_\alpha\mathbf a^0_\alpha .\tag{5}$$

The left side is the polarization pulled back to the undeformed crystal, that is, charge per original area. On the right only $p_\alpha$ depends on $F$, so the first derivative at $F=1$ is (3). Beyond linear order one should use (5), since (4) is a first-order relation.

**Q:** Then there should be a bulk current that gives $\tilde c$ without any polarization being subtracted.

**A:** There is. Clamp the ions first, which means keeping their fractional positions fixed, so the cores contribute nothing to $dp_\alpha$. Write $\partial_\eta$ for $\partial/\partial\eta_{jk}$ at fixed $\kappa$, and $A_x=i\langle u|\partial_xu\rangle$. Then

$$\partial_\eta A_\alpha-\partial_\alpha A_\eta
=i\langle\partial_\eta u|\partial_\alpha u\rangle-i\langle\partial_\alpha u|\partial_\eta u\rangle
=-2\,\mathrm{Im}\langle\partial_\eta u|\partial_\alpha u\rangle ,$$

because the mixed second derivatives cancel and the two products are complex conjugates. Going once across the zone multiplies the components of $u$ by phases set by the fractional positions. These phases do not depend on strain here, so $A_\eta$ is periodic and $\partial_\alpha A_\eta$ averages to zero. Therefore

$$\frac{\partial w_\alpha}{\partial\eta_{jk}}=-\frac1\pi\big\langle\mathrm{Im}\langle\partial_\eta u|\partial_{\kappa_\alpha}u\rangle\big\rangle .$$

From $2\pi\kappa_\alpha=\mathbf k\cdot\mathbf a_\alpha$ the chain rule gives $\sum_\alpha a_{\alpha i}\,\partial_{\kappa_\alpha}=2\pi\,\partial_{k_i}$. Insert this and $dp_\alpha=-2e\,dw_\alpha$ into (3):

$$\tilde c_{ijk}=\frac{4e}\Omega\big\langle\mathrm{Im}\langle\partial_\eta u|\partial_{k_i}u\rangle\big\rangle .$$

Now call the filled state $v$ and the empty ones $c$. Differentiating $H|v\rangle=E_v|v\rangle$ with respect to any parameter and projecting on $c$ gives

$$\langle c|\partial H|v\rangle+E_c\langle c|\partial v\rangle=E_v\langle c|\partial v\rangle,\qquad
\langle c|\partial v\rangle=\frac{\langle c|\partial H|v\rangle}{E_v-E_c}.$$

Insert a complete set of states between the two derivatives. The term through $v$ itself is a product of two imaginary numbers, hence real, and drops out. What remains is

$$\tilde c_{ijk}=\frac{4e}\Omega\Big\langle\mathrm{Im}\sum_c\frac{\langle v|\partial_\eta H|c\rangle\langle c|\partial_{k_i}H|v\rangle}{(E_c-E_v)^2}\Big\rangle .\tag{6}$$

This is the adiabatic electron current relative to the moving lattice, per unit strain rate. No branch enters. The denominator also shows where the argument ends: if the gap closes along the path, there is no adiabatic insulating response to differentiate.

**Q:** Real ions do not stay at fixed fractional positions.

**A:** They add an internal displacement $\mathbf u$, measured relative to the homogeneous deformation. Formula (3) already allows it, since $p_\alpha$ may change for any reason. With the Born charge $Z^*_{im}=\Omega\,\partial P_i/\partial u_m$ at fixed cell, where $m$ now labels Cartesian components, the chain rule gives for one movable ion

$$\tilde c_{ijk}^{\rm relaxed}=\tilde c_{ijk}^{\rm clamped}+\frac1\Omega\sum_mZ^*_{im}\frac{\partial u_m}{\partial\eta_{jk}} .\tag{7}$$

At fixed cell there is no geometric term, so the geometric terms in (4) are the same for clamped and relaxed ions.

**Q:** Give me a case in which I can follow the numbers.

**A:** Take a model crystal with a tetragonal cell, $a=3.0$ Å and $c=5.0$ Å. Site A is at the origin and site B at height $0.55c$ above it. Each site has one orbital and a core of charge $+e$, and there are two electrons per cell. The orbital energies are $-\Delta$ on A and $+\Delta$ on B, with $\Delta=1.5$ eV. Each A is linked to ten B sites: one above, one below, and the corresponding pair in each of the four lateral neighbour cells. The hopping over a bond of length $d$ is $t=t_0e^{-(d-d_0)/\lambda}$, with $t_0=1.0$ eV, $d_0=2.5$ Å and $\lambda=0.8$ Å. Electron interactions are left out, and equal springs on the ten bonds, unstretched in the reference crystal, decide the relaxation.

With $h=\sum_{\mathbf R}t_{\mathbf R}e^{2\pi i\boldsymbol\kappa\cdot(\mathbf R+\mathbf s)}$ coupling A to B, where $\mathbf s$ is the fractional position of B and $\mathbf R$ a cell index, the energies are $\pm E$, $E=\sqrt{\Delta^2+|h|^2}$. The gap is at least $2\Delta$. In the lower state choose $u_A$ real and positive. The eigenvalue equation $(E-\Delta)u_A+hu_B=0$ gives $u_B=-|u_B|e^{-i\arg h}$, with $|u_B|^2=(E-\Delta)/2E$. The derivatives of the moduli cancel by normalization, leaving $A_\alpha=|u_B|^2\partial_\alpha\arg h$. Since $\partial_\alpha\arg h=\mathrm{Im}(h^*\partial_\alpha h)/|h|^2$ and $|h|^2=(E-\Delta)(E+\Delta)$,

$$w_\alpha=\frac1{2\pi}\Big\langle\frac{\mathrm{Im}(h^*\partial_{\kappa_\alpha}h)}{2E(E+\Delta)}\Big\rangle,\qquad p_\alpha=e(s_\alpha-2w_\alpha).$$

**Q:** Before the numbers, what happens if the hopping is switched off?

**A:** Then $w_\alpha=0$ and $p_\alpha=es_\alpha$: both electrons sit on A. With clamped ions $p_\alpha$ is constant under every strain, so $\tilde c=0$. Yet $c_{ijk}=\delta_{ij}P_k-\delta_{jk}P_i$ is not zero. For rigid charges and clamped ions the improper response is pure geometry. If the ions relax, their displacement relative to the lattice adds a proper part.

**Q:** And with the hopping on?

**A:** The result is $p_3=0.6257\,e$. The quantum of $P_3$ is $ec/\Omega=e/a^2=1.7802$ C/m², so $P_3=0.6257\times1.7802=1.114$ C/m² on this branch. The vertical mirror planes allow $p_1$ and $p_2$ only the values 0 or $e/2$ modulo $e$. Here, with both sites on one fourfold axis, they are 0, so $P_1=P_2=0$ on this branch. With the polar axis along $z$, (4) reads

$$c_{311}=e_{31}-P_3,\quad c_{333}=e_{33},\quad c_{113}=e_{15}+P_3,\quad c_{131}=e_{15},$$

where $e_{31}$, $e_{33}$ and $e_{15}$ denote the proper coefficients. In $c_{333}$ the longer vector and the larger volume compensate. In $c_{113}$ the vector $\mathbf a_3$ is tilted towards $x$ and takes $P_3$ with it. In $c_{131}$ it is $\mathbf a_1$ that tilts, and it carries no polarization. For a symmetric shear $\eta_{13}=\eta_{31}=\gamma/2$ the two are averaged, so the improper coefficient per engineering shear $\gamma$ is $e_{15}+P_3/2$.

With relaxed ions the proper values are $e_{31}=-0.014$, $e_{33}=-0.781$ and $e_{15}=-0.034$ C/m². Now change the constant added to $p_3$:

| Added to $p_3$ | $P_3$ (C/m²) | $c_{311}$ (C/m²) | $c_{311}+P_3$ (C/m²) |
|---|---:|---:|---:|
| $0$ | 1.114 | −1.128 | −0.014 |
| $-e/2$ | 0.224 | −0.238 | −0.014 |
| $-e$ | −0.666 | 0.652 | −0.014 |

The improper coefficient even changes sign between the two branches, the first and last rows. The proper one stays put.

**Q:** What is the middle row? Half a quantum is not an allowed branch change.

**A:** It is a subtraction of a reference. With B at $c/2$ the crystal has inversion symmetry, which requires $p_3$ and $-p_3$ to be equal modulo $e$. So $p_3$ is 0 or $e/2$ modulo $e$, and here it is $0.5000\,e$. Moving B from $0.50c$ to $0.55c$ at fixed cell keeps the gap open, and $(0.6257-0.5000)\times1.7802=0.224$ C/m² is the change of polarization along that path. This is the usual spontaneous polarization. Even with this physically chosen value, $c_{311}$ is about 17 times $e_{31}$ in magnitude. Choosing a sensible $\mathbf P$ does not replace the correction.

**Q:** Your $e_{31}$ is suspiciously small, and $e_{33}$ is negative. Is something cancelling by mistake?

**A:** Use (7) to see the parts. As $\Omega=a^2c$, the ionic term is $(e/a^2)(Z^*/e)(\partial u/\partial\eta)/c$. With $Z^*_{33}=2.340\,e$ and $\partial u_3/\partial\eta_{11}=-0.0206$ Å,

$$e_{31}=0.0032+1.7802\times\frac{2.340\times(-0.0206)}{5.0}=0.0032-0.0172=-0.0140\ \text{C/m}^2 .$$

The clamped part is small and the ionic part opposes it. Likewise, with $\partial u_3/\partial\eta_{33}=-0.4334$ Å,

$$e_{33}=-0.4197-0.3611=-0.7808\ \text{C/m}^2,$$

which agrees with the directly computed $-0.7809$ within rounding.

The large downward displacement can be checked by hand. To first order a bond $\mathbf r$ from A to B lengthens by $(z^2\eta_{33}+zu_3)/d$, and the vertical spring forces on B must balance:

$$\eta_{33}\sum\frac{z^3}{d^2}+u_3\sum\frac{z^2}{d^2}=0 .$$

The bonds have $z=2.75$ Å or $-2.25$ Å. The vertical ones have $d=|z|$, and the lateral ones $d^2=9+z^2$, that is 16.56 or 14.06 Å². The sums are

$$\sum\frac{z^3}{d^2}=0.50+4(1.256-0.810)=2.28\ \text{Å},\qquad
\sum\frac{z^2}{d^2}=2+4(0.457+0.360)=5.27 .$$

Their ratio gives $u_3/\eta_{33}=-0.433$ Å. B moves down relative to the stretched lattice and its Born charge is positive, so the ionic part of $e_{33}$ is negative. For the clamped part, stretching weakens the hopping, and without hopping $p_3$ would be $0.55\,e$, below its present value. That makes the negative sign plausible but does not prove it. The bonds from A to the B above and to the B below shift $p_3$ in opposite directions, and a stretch along $x$, which also weakens hoppings, gives a positive clamped $e_{31}$. The signs and sizes belong to this model.

**Q:** Show me the wire, not the tensor.

**A:** Stretch the relaxed crystal along $x$ by $\eta_{11}=0.001$, on the branch with nothing added. $P_3$ falls by 1.127 mC/m². But the electrode area has grown by the factor 1.001. Per original area the change of charge is

$$P_3'(1+\eta_{11})-P_3=-1.1268+0.001\times(1113.9-1.1)=-0.014\ \text{mC/m}^2 .$$

This matches $e_{31}\eta_{11}$. Nearly all of the fall in $P_3$ was the same face charge spread over a larger face.

**Q:** A tetragonal cell has many zeros that could hide a wrong index. And your electrode argument still assumes that face charge is $p_3$.

**A:** Both points were tested on a triclinic crystal with the same hopping law. All 27 clamped components obtained from differences of $\mathbf P$ and corrected by (4) agree with the current formula (6), with a largest deviation of $1.0\times10^{-8}$ C/m². For the faces, slabs with open surfaces were diagonalized directly, with no Berry phase. Adding a layer lengthens the slab by $\mathbf a_3$, so its dipole along $\mathbf a_3$ grows by the face charge times that length. For slabs with an A layer at the bottom and a B layer on top, the charge found this way equals $p_3$; the other termination corresponds to the branch $p_3-e$. For the termination used, its nine strain derivatives agree with the proper tensor to $1.9\times10^{-7}\,e$. Finite rotations, a change of branch, the pull-back (5) and the relaxation formula (7) were tested on the same crystal. The numerical output is given below.

**Q:** When would you refuse to use this separation?

**A:** When its premises are missing. In an open circuit the strain creates a field, and the dielectric response to that field must be added. Under a strain gradient there is no single $\eta$ for the whole sample. If the electrodes do not move with the material, the number of cell faces under them changes, and $N\,dp_3$ is no longer the whole change of charge. A short circuit guarantees zero field only in a thick sample. In a thin film the finite screening length of the electrodes and any built-in voltage between unlike electrodes leave a field, with corrections that fall off as the inverse thickness. For a homogeneous strain of an insulator between comoving electrodes that hold the macroscopic field at zero, the coefficient to compare with the measured charge is $\tilde c_{ijk}$.

## Values computed for the example and the checks

```
lattice constant a = 3.0 angstrom
lattice constant c = 5.0 angstrom
height of B / c = 0.55 
half onsite splitting DELTA = 1.5 eV
hopping at reference length = 1.0 eV
reference bond length = 2.5 angstrom
hopping decay length = 0.8 angstrom
cell volume = 45.0 angstrom^3
reduced polarization p3 = 0.6257 e
p3 with B at c/2 = 0.5000 e
polarization quantum e/a^2 = 1.7802 C/m^2
proper e31 clamped = 0.0032 C/m^2
proper e33 clamped = -0.4197 C/m^2
proper e15 clamped = -0.0210 C/m^2
proper e31 relaxed = -0.0140 C/m^2
proper e33 relaxed = -0.7809 C/m^2
proper e15 relaxed = -0.0337 C/m^2
Born charge of B, Z*33 = 2.3404 e
Born charge of B, Z*11 = 0.7827 e
du3/deta11 = -0.0206 angstrom
du3/deta33 = -0.4334 angstrom
du1/deta13 = -0.0459 angstrom
offset +0.0 e, relaxed: P3 = 1.1139 C/m^2
offset +0.0 e, relaxed: improper c311 = -1.1279 C/m^2
offset +0.0 e, relaxed: improper c333 = -0.7809 C/m^2
offset +0.0 e, relaxed: improper c113 = 1.0801 C/m^2
offset +0.0 e, relaxed: improper c131 = -0.0337 C/m^2
offset -0.5 e, relaxed: P3 = 0.2238 C/m^2
offset -0.5 e, relaxed: improper c311 = -0.2378 C/m^2
offset -0.5 e, relaxed: improper c333 = -0.7809 C/m^2
offset -0.5 e, relaxed: improper c113 = 0.1900 C/m^2
offset -0.5 e, relaxed: improper c131 = -0.0337 C/m^2
offset -1.0 e, relaxed: P3 = -0.6663 C/m^2
offset -1.0 e, relaxed: improper c311 = 0.6523 C/m^2
offset -1.0 e, relaxed: improper c333 = -0.7809 C/m^2
offset -1.0 e, relaxed: improper c113 = -0.7001 C/m^2
offset -1.0 e, relaxed: improper c131 = -0.0337 C/m^2
transverse strain eta11 = 0.001 
change of P3 = -1.1268 mC/m^2
electrode charge per original area = -0.0141 mC/m^2
largest error, current formula = 1.0e-08 C/m^2
error, slab face charge = 4.8e-14 e
largest error, slab strain slope = 1.9e-07 e
```
